# Front curvature and the slow lateral oxidation of thin AlAs layers, part 1

(Sections cited here and not found follow in the second part.)

## The curved front and its speed

A thin AlAs layer buried between two walls and exposed to steam at its edge oxidizes sideways. If the energy of the curved reaction front must be supplied at the activation barrier, the reaction-limited speed \(V\) of the front in a layer of thickness \(t\) obeys

\[
k\,e^{-t_0/t}\;\le\;V\;\le\;C\,k\,e^{-t_0/t},\qquad t_0=\frac{2\gamma\omega\cos\theta}{k_BT},\qquad 1<C<\frac e2 .
\]

Here \(k\) is the speed of a flat front, \(\gamma\) the energy per area of the interface between oxide and AlAs, \(\omega\) the volume that the front sweeps in reaching the activated state, \(T\) the temperature, and \(\theta\) the angle between front and wall, measured through the AlAs, with \(0<\theta<90^\circ\). The number \(C\) depends on \(\theta\) alone. The slowing is therefore exponential in reciprocal thickness up to a factor between 1 and \(e/2\approx1.36\). That factor varies slowly with thickness. In very thick layers it cancels most of the loss that the simple exponential predicts, and the small remaining loss of speed falls as \(1/t^2\) and not as \(1/t\).

Let \(x\) point along the layer, from the exposed edge into the AlAs, and let \(y\) run across it, from \(-t/2\) to \(t/2\). Nothing depends on the third direction, \(z\), except in the discussion of a single activated event. At time \(\tau\) the front is the curve \(x=h(y,\tau)\), with oxide at \(x<h\) and AlAs at \(x>h\). The walls do not react, and \(\gamma\) is taken to be the same for every orientation of the front.

The wall angle follows from an energy balance. Let \(\sigma_{ow}\) and \(\sigma_{aw}\) be the energies per area of the oxide/wall and AlAs/wall interfaces, and \(\Delta\sigma=\sigma_{ow}-\sigma_{aw}\). When the front advances along a wall, AlAs/wall interface is replaced by oxide/wall interface. Apart from a constant, the interfacial energy per unit length in \(z\) is

\[
E=\gamma\int_{-t/2}^{t/2}\sqrt{1+h'^2}\,dy+\Delta\sigma\left[h(t/2)+h(-t/2)\right],
\]

where the prime means \(d/dy\). Under a small change \(\delta h\), integration by parts of the first term gives

\[
\delta E=\gamma\left[\frac{h'}{\sqrt{1+h'^2}}\,\delta h\right]_{-t/2}^{t/2}
-\gamma\int_{-t/2}^{t/2}\frac{d}{dy}\!\left(\frac{h'}{\sqrt{1+h'^2}}\right)\delta h\,dy
+\Delta\sigma\left[\delta h(t/2)+\delta h(-t/2)\right].
\]

Define the tilt \(\phi\) of the front by

\[
\sin\phi=-\frac{h'}{\sqrt{1+h'^2}},\qquad \cos\phi=\frac1{\sqrt{1+h'^2}} .
\]

It is positive in the upper half of a front whose middle leads. At the upper wall the terms multiplying \(\delta h(t/2)\) must cancel, so \(-\gamma\sin\phi_m+\Delta\sigma=0\), where \(\phi_m\) is the tilt at that wall. The lower wall gives the same condition by symmetry. A front without tilt meets the wall at a right angle, and a tilt \(\phi_m\) reduces the angle through the AlAs to \(\theta=90^\circ-\phi_m\). Hence

\[
\sigma_{ow}-\sigma_{aw}=\gamma\sin\phi_m=\gamma\cos\theta .
\]

An acute \(\theta\) means that oxide against the wall costs more than AlAs against the wall. The front then lags at the walls, and oxide bulges into the AlAs in the middle. As a test, the energy of a front made of 30 straight segments was minimized at fixed converted area for \(\theta=30^\circ\). The sine of the tilt at the wall came out as 0.8660, which is \(\cos30^\circ\).

The balance at the wall is a local one. I assume that it is established quickly and persists while the front moves. This requires atoms at the wall to rearrange faster than the front advances. If they do not, \(\theta\) must be taken as a given angle of the moving front, and its relation to the interfacial energies is lost. The rest of the front need not minimize its energy, because its shape is set by the reaction.

The next quantity is the effect of curvature on the barrier. Consider a piece of front that is a cylinder of radius \(R\), with curvature \(\kappa=1/R\), positive where oxide bulges into AlAs. In the activated state a small bump of height \(\eta(\xi,z)\) stands on it, where \(\xi\) is the arc length around the cylinder. With unit vectors \(\mathbf e_r\) along the radius, \(\mathbf e_t\) along the arc and \(\mathbf e_z\) along the axis, the tangent vectors of the bumped surface are

\[
\mathbf X_\xi=\eta_\xi\mathbf e_r+(1+\kappa\eta)\mathbf e_t,\qquad
\mathbf X_z=\eta_z\mathbf e_r+\mathbf e_z .
\]

The factor \(1+\kappa\eta\) appears because an arc at radius \(R+\eta\) is longer than one at \(R\) by the ratio \((R+\eta)/R\). The squared area element is

\[
|\mathbf X_\xi|^2|\mathbf X_z|^2-(\mathbf X_\xi\!\cdot\!\mathbf X_z)^2
=\left[\eta_\xi^2+(1+\kappa\eta)^2\right](1+\eta_z^2)-\eta_\xi^2\eta_z^2
=(1+\kappa\eta)^2(1+\eta_z^2)+\eta_\xi^2 .
\]

The derivative of its square root with respect to \(\kappa\), taken at \(\kappa=0\), is

\[
\frac{\eta(1+\eta_z^2)}{\sqrt{1+\eta_\xi^2+\eta_z^2}}
=\eta\left[1+\tfrac12\left(\eta_z^2-\eta_\xi^2\right)+\dots\right],
\]

where the omitted terms are of fourth order in the slopes. For a round bump the second-order terms cancel on integration, since \(\xi\) and \(z\) are then equivalent. With \(\omega=\int\eta\,d\xi\,dz\), the bump costs more on the curved front than the same height profile costs on a flat one, by

\[
\Delta E_\kappa=\gamma\omega\kappa ,
\]

to first order in \(\kappa\) and for a shallow bump. This was tested on a triangulated surface with the profile \(\eta=\eta_0(1-r^2)^2\), where \(r\) is the distance from the bump's centre in units of its radius, on a cylinder ten times as wide. For \(\eta_0=0.2\) in the same units the part of the cost odd in \(\kappa\) was 1.0006 times \(\gamma\omega\kappa\). For a steep bump, \(\eta_0=1\), it was 1.12 times \(\gamma\omega\kappa\). These corrections depend on what is held fixed. On the curved front the same height profile sweeps the larger volume \(\omega+\tfrac12\kappa\int\eta^2\,d\xi\,dz\). For this profile \(\omega=\pi\eta_0/3\) and \(\int\eta^2\,d\xi\,dz=\pi\eta_0^2/5\), so holding the swept volume fixed lowers the height by the fraction \(0.3\,\kappa\eta_0\). The bump's own excess area, about \(2\pi\eta_0^2/3\), then falls by twice that fraction, which reduces the cost by \(1.2\,\eta_0^2\) times \(\gamma\omega\kappa\), about 5% for \(\eta_0=0.2\) and much more for a steep bump. The linear law is thus reliable for a shallow bump, while for a steep one neither the size nor the sign of the correction is fixed without a model of the activated state.

The forward rate contains the Boltzmann factor of the barrier. Whatever part of the barrier does not depend on curvature goes into \(k\), and the normal speed of the front becomes

\[
v_n=k\,e^{-a\kappa},\qquad a=\frac{\gamma\omega}{k_BT}.
\]

The length \(a\) is the radius of curvature at which the extra barrier equals \(k_BT\).

This step holds the main physical assumption. Curvature also changes the energy released by the reaction, but for a strongly downhill reaction that change by itself does not slow the front. If \(\Delta G\) is the energy released per event, the net rate is the forward rate times \(1-e^{-\Delta G/k_BT}\), and this factor stays close to 1 as long as \(\Delta G\gg k_BT\). The front slows because the activated state has already swept the volume \(\omega\) and has paid for the added interface. If the barrier were crossed before the front moved at all, \(\omega\) would vanish, and so would the slowing described here.

The curvature of the front can now be related to the thickness. Differentiation gives

\[
\frac{d}{dy}\frac{h'}{\sqrt{1+h'^2}}
=\frac{h''}{\sqrt{1+h'^2}}-\frac{h'^2h''}{(1+h'^2)^{3/2}}
=\frac{h''}{(1+h'^2)^{3/2}} .
\]

The right-hand side is \(-\kappa\), because a front that bulges forward has \(h''<0\) and positive \(\kappa\). The quantity differentiated on the left is \(-\sin\phi\). Therefore

\[
\kappa=\frac{d\sin\phi}{dy},\qquad \kappa\,dy=\cos\phi\,d\phi .
\]

Integration from wall to wall takes \(\sin\phi\) from \(-\cos\theta\) to \(+\cos\theta\). The average over the thickness, written with angle brackets, is

\[
\langle\kappa\rangle=\frac1t\int_{-t/2}^{t/2}\kappa\,dy=\frac{2\cos\theta}{t}.
\]

The shape of the front has dropped out. For a non-circular front with \(t=20\) nm, \(\theta=30^\circ\) and slope \(h'=-\tan\phi_m\,(0.3q+0.7q^3)\), where \(q=2y/t\), numerical integration gave 0.0866 nm⁻¹, equal to \(2\cos30^\circ/(20\ \text{nm})\).

The walls give the same energy by another route. A front that advances rigidly by \(\delta x\) keeps its own area, so the energy \(\gamma\) times that area does not change. What changes is the covering of the two walls, at a cost \(2\,\Delta\sigma\,\delta x\) per unit length in \(z\), while the converted volume is \(t\,\delta x\). The cost per volume is

\[
\frac{2\,\Delta\sigma}{t}=\frac{2\gamma\cos\theta}{t}=\gamma\langle\kappa\rangle .
\]

This is the energy proportional to reciprocal thickness. It can be described as curvature energy or as wall energy, and the two descriptions must not be added, since they count the same work.

It is tempting to insert \(\langle\kappa\rangle\) in the speed law and write \(V=ke^{-t_0/t}\). That would be right if the curvature were uniform, but a uniformly curved front does not keep its shape. When a front translates rigidly at speed \(V\) along \(x\), a piece with tilt \(\phi\) advances along its own normal at \(V\cos\phi\). Steady motion thus requires

\[
V\cos\phi=k\,e^{-a\kappa}.
\]

On a circular arc the right side is constant while the left side varies, so the arc is excluded. Taking the logarithm, and writing \(u=\ln(k/V)\), one finds

\[
a\kappa=u-\ln\cos\phi .
\]

Since \(-\ln\cos\phi\) grows with tilt, the steady front is more strongly curved near the walls than in the middle. At mid-layer, where \(\phi=0\), the curvature is \(u/a\). This must be positive. If \(u\) were zero, the tilt would remain zero. If \(u\) were negative, the tilt would turn negative on leaving the middle and could not reach the positive value \(\phi_m\) at the upper wall. So \(V<k\).

With \(dy=\cos\phi\,d\phi/\kappa\), the upper half of the layer gives

\[
\frac{t}{2a}=\int_0^{\phi_m}\frac{\cos\phi\,d\phi}{u-\ln\cos\phi}.
\]

The integral falls steadily from infinity to zero as \(u\) rises from zero to infinity. Each thickness thus has one value of \(u\), and hence one steady speed, and \(u\) grows as the layer thins.

The bounds follow by averaging the equation for \(a\kappa\) over the thickness. Let \(g=-\ln\cos\phi\), which is not negative. Because \(a\langle\kappa\rangle=2a\cos\theta/t=t_0/t\),

\[
\frac{t_0}{t}=u+\langle g\rangle,\qquad V=k\,e^{-t_0/t}\,e^{\langle g\rangle}.
\]

The second relation is exact within the model, and it gives the lower bound at once. The true speed exceeds the simple exponential because the middle of the front is flatter than average, and the middle has to move at the full speed \(V\).

For the upper bound, compare the steady front with a circular arc that has the same wall angle. On the arc \(dy\) is proportional to \(\cos\phi\,d\phi\). On the steady front it carries the further factor \(p=1/(u+g)\). With a subscript 0 for averages over the arc,

\[
\langle g\rangle=\frac{\langle gp\rangle_0}{\langle p\rangle_0}.
\]

For two independent points 1 and 2 of the arc, multiplying out the product below and averaging gives

\[
\langle gp\rangle_0-\langle g\rangle_0\langle p\rangle_0
=\tfrac12\big\langle(g_1-g_2)(p_1-p_2)\big\rangle_0\le0 .
\]

The sign follows because \(p\) decreases when \(g\) increases, so the two brackets have opposite signs. Hence \(\langle g\rangle\le\langle g\rangle_0\), and we may set \(\ln C=\langle g\rangle_0\).

To evaluate it, let \(s=\cos\theta=\sin\phi_m\) and substitute \(w=\sin\phi\), so that \(\ln\cos\phi=\tfrac12\ln(1-w^2)\):

\[
\ln C=-\frac1s\int_0^{\phi_m}\cos\phi\,\ln\cos\phi\,d\phi
=-\frac1{2s}\int_0^s\left[\ln(1+w)+\ln(1-w)\right]dw .
\]

The two integrals are \((1+s)\ln(1+s)-s\) and \(-(1-s)\ln(1-s)-s\), which gives

\[
\ln C=-\frac{(1+s)\ln(1+s)-(1-s)\ln(1-s)-2s}{2s}.
\]

Expanding \(-\ln(1-w^2)=\sum_{n\ge1}w^{2n}/n\) before integrating gives the equivalent series

\[
\ln C=\sum_{n=1}^{\infty}\frac{s^{2n}}{2n(2n+1)} .
\]

All its terms are positive, so \(C>1\) and \(C\) rises with \(s\). As \(s\to1\) the closed form tends to \(1-\ln2\), and \(C\) tends to \(e/2\).

The bounds were tested for wall tilts from 5° to 89° and for \(t/a\) from 0.02 to 200. They held throughout, and the largest value of \(V/(ke^{-t_0/t})\) was 1.356, just below the ceiling of 1.359.

Within the model, each thickness has one steady reaction-limited speed, which lies between the simple exponential \(ke^{-t_0/t}\) and \(C\) times that value. What remains is to work out the limits of very thin and very thick layers, include the supply of oxidant through the oxide, and apply the result to a numerical example, with a look at the effects left out.

Numbers in the example were calculated in double precision.
